# Success probability of measurement reversal

A measurement outcome with an invertible Kraus operator $M$ can be undone by a second measurement, whose probability of success is at most $\lambda_{\min}(M^\dagger M)/\mathrm{Tr}(M^\dagger M\rho)$. Here $\rho$ is the state before the first measurement and $\lambda_{\min}$ denotes the smallest eigenvalue. We derive this bound, construct a procedure that attains it, and show that a continuously monitored qubit attains it when we wait for the integrated detector signal to return to zero. The numerical illustration is a model Ca⁺ ion measured by partial shelving.

## 1. Premises and conventions

The identity operator is $\mathbf 1$. For Hermitian operators, $A\le B$ means $\langle\psi|A|\psi\rangle\le\langle\psi|B|\psi\rangle$ for every vector $|\psi\rangle$. For outcomes that form a continuum, sums over outcomes are read as integrals and outcome probabilities as densities.

**P1. System.** The Hilbert space has finite dimension. The initial state is a density operator $\rho$, which is positive semidefinite and has unit trace. Any density operator is allowed, and we are not told which one was prepared.

**P2. First measurement.** The outcome we have obtained is described by a single invertible Kraus operator $M$. With $E=M^\dagger M$, the probability of this outcome and the state it leaves are

$$p_M=\mathrm{Tr}(E\rho),\qquad \rho'=\frac{M\rho M^\dagger}{p_M}.\tag{1}$$

For a nonzero vector, $\langle\psi|E|\psi\rangle=\|M\psi\|^2>0$, because $M$ is invertible. The eigenvalues of $E$ are therefore positive, and we call the smallest $\lambda_{\min}$ and the largest $\lambda_{\max}$. In the eigenbasis of $E$, $p_M$ is an average of the eigenvalues weighted by the diagonal elements of $\rho$, so that

$$0<\lambda_{\min}\le p_M\le\lambda_{\max}.\tag{2}$$

**P3. Reversal procedure.** After the outcome we may apply any sequence of unitary operations and measurements, with the help of auxiliary systems prepared independently of $\rho$. The sequence may depend on $M$ and on its own intermediate results, but not on $\rho$. At the end it reports success or failure. By the Kraus representation theorem, the successful branch is described by a set of operators $L_k$, where $k$ labels the successful records together with any unobserved states of the auxiliary systems. The probability of success cannot exceed one for any state, which means

$$\sum_k L_k^\dagger L_k\le\mathbf 1.\tag{3}$$

**P4. Meaning of success.** Whenever success is reported, the system is back in its initial state, whatever that state was:

$$\sum_k L_kM\rho M^\dagger L_k^\dagger=q(\rho)\,\rho\quad\text{for every }\rho.\tag{4}$$

Taking the trace of (4) shows that $q(\rho)$ is the joint probability of the outcome $M$ followed by success. The quantity we want is the probability of success given that the outcome $M$ has occurred:

$$P_{\rm rev}=\sum_k\mathrm{Tr}\big(L_k\rho'L_k^\dagger\big)=\frac{q(\rho)}{p_M}.\tag{5}$$

## 2. The general bound

### Step 1. Each successful branch is a multiple of the inverse

Put a pure state $\rho=|\psi\rangle\langle\psi|$ into (4), and take the expectation value of both sides in any vector $|\chi\rangle$ orthogonal to $|\psi\rangle$. The right side vanishes, which leaves

$$\sum_k\big|\langle\chi|L_kM|\psi\rangle\big|^2=0.$$

No term of this sum is negative, so each term is zero. The vector $L_kM|\psi\rangle$ thus has no component orthogonal to $|\psi\rangle$. Since $|\psi\rangle$ was arbitrary, every nonzero vector is an eigenvector of $L_kM$.

Now take two vectors $|e_i\rangle$ and $|e_j\rangle$ of an orthonormal basis, with eigenvalues $\mu_i$ and $\mu_j$. Their sum is also an eigenvector, with some eigenvalue $\mu$, so

$$\mu_i|e_i\rangle+\mu_j|e_j\rangle=\mu\big(|e_i\rangle+|e_j\rangle\big).$$

Linear independence gives $\mu_i=\mu=\mu_j$. All basis vectors therefore share one eigenvalue, which we call $c_k$, and

$$L_kM=c_k\mathbf 1,\qquad L_k=c_kM^{-1}.\tag{6}$$

The first equation of (6) was obtained without using invertibility. If a Kraus operator annihilates some nonzero vector, applying that equation to the vector gives $c_k=0$ for every $k$. An outcome with a singular Kraus operator therefore has zero probability of being reversed in the sense of P4.

### Step 2. The joint probability does not depend on the state

Inserting (6) into (4) turns the left side into $\sum_k|c_k|^2\rho$. Hence

$$q=\sum_k|c_k|^2.\tag{7}$$

By P3 the operators $L_k$ do not depend on $\rho$, so neither do the numbers $c_k$ or their sum $q$. The whole dependence of $P_{\rm rev}$ on the initial state lies in the denominator $p_M$ of (5).

### Step 3. Normalisation limits the joint probability

An operator inequality survives multiplication by $M^\dagger$ on the left and $M$ on the right, because the new inequality for a vector $|\psi\rangle$ is the old one for the vector $M|\psi\rangle$. Applied to (3), this gives

$$\sum_k(L_kM)^\dagger(L_kM)\le M^\dagger M.$$

By (6) and (7) the left side is $q\mathbf 1$, so $q\mathbf 1\le E$. Taking the expectation value in a normalised eigenvector of $E$ with eigenvalue $\lambda_{\min}$ gives $q\le\lambda_{\min}$. With (5) we obtain, under premises P1 to P4,

$$\boxed{\;P_{\rm rev}\le P_{\max}=\frac{\lambda_{\min}(M^\dagger M)}{\mathrm{Tr}(M^\dagger M\rho)}\;}\tag{8}$$

Multiplying $M$ by a nonzero number multiplies the numerator and the denominator by the same factor. We may therefore drop scalar prefactors of $M$ when we evaluate (8), including the prefactor that makes $p_M$ a density for a continuous outcome.

### Step 4. The bound can be attained

Since $E$ has positive eigenvalues, it has a positive square root with an inverse. Define $U=ME^{-1/2}$. Then $U^\dagger U=E^{-1/2}EE^{-1/2}=\mathbf 1$, so $U$ is unitary and $M=UE^{1/2}$. Consider a measurement with two outcomes, success and failure, whose Kraus operators are respectively

$$L=\sqrt{\lambda_{\min}}\,E^{-1/2}U^\dagger,\qquad K=\big(\mathbf 1-\lambda_{\min}E^{-1}\big)^{1/2}U^\dagger.\tag{9}$$

The square root in $K$ exists because the eigenvalues of $\lambda_{\min}E^{-1}$ lie between zero and one. The two operators form a complete measurement:

$$L^\dagger L+K^\dagger K=U\big(\lambda_{\min}E^{-1}+\mathbf 1-\lambda_{\min}E^{-1}\big)U^\dagger=\mathbf 1.$$

They are built from $M$ without reference to $\rho$, as P3 requires. Finally, $LM=\sqrt{\lambda_{\min}}\,\mathbf 1$, so P4 holds with $q=\lambda_{\min}$, and this measurement succeeds with probability $P_{\max}$.

### Consequences

**Range of the optimum.** Equations (2) and (8) give $\lambda_{\min}/\lambda_{\max}\le P_{\max}\le1$. The upper value is reached for a state confined to the eigenspace of $\lambda_{\min}$. Reversal can be certain for all states if and only if $p_M=\lambda_{\min}$ for all states, that is, if $E=\lambda_{\min}\mathbf 1$. In that case $M$ is a multiple of the unitary operator $U$.

**Failure of the optimal procedure is final.** After a failure in (9), the combined Kraus operator of the two measurements is $KM=(E-\lambda_{\min}\mathbf 1)^{1/2}$. It annihilates the eigenvector belonging to $\lambda_{\min}$, so by Step 1 a further attempt cannot succeed.

**Success erases the information gained.** Suppose that the state was drawn from a set $\rho_j$ with prior probabilities $b_j$. The outcome $M$ followed by success has the same probability $q$ for each $j$. Bayes' theorem then gives the posterior probabilities $b_jq/\sum_ib_iq=b_j$, which equal the prior ones.

## 3. A continuously monitored qubit

### Model

The qubit has orthonormal basis states $|1\rangle$ and $|2\rangle$, with $\rho_{ij}=\langle i|\rho|j\rangle$ and $\sigma_z=|1\rangle\langle1|-|2\rangle\langle2|$. In our model these are the two positions of an electron in a semiconductor double quantum dot, and the detector signal is the current $I(t)$ in a neighbouring channel. We add four premises.

**Q1. No free evolution.** The qubit's own Hamiltonian is zero during the monitoring: the two states have equal energy and there is no tunnelling between them.

**Q2. Signal and noise.** In state $|j\rangle$ the current is $I_j+\xi(t)$, with $I_1\ne I_2$. The noise $\xi$ is Gaussian and white, with zero mean and $\langle\xi(t)\xi(t')\rangle=(S/2)\,\delta(t-t')$. Thus $S$ is the one-sided spectral density, and it is the same for both states.

**Q3. Ideal detector.** The Kraus operator for a reading over a short interval is diagonal in the basis $|1\rangle,|2\rangle$. Its entries are the positive square roots of the probability densities of that reading in the two states. The detector adds no relative phase and no further dephasing.

**Q4. Control.** We can switch off the coupling to the detector without delay, at a moment chosen from the record obtained so far.

### Step 5. Reduce the record to one number

Define the current difference, the mean current and the measurement time by

$$\Delta I=I_1-I_2,\qquad I_0=\frac{I_1+I_2}{2},\qquad T_m=\frac{2S}{(\Delta I)^2}.$$

The dimensionless time is $\tau=t/T_m$, and the dimensionless result is

$$r(t)=\frac{\Delta I}{S}\int_0^t\big[I(t')-I_0\big]\,dt'.\tag{10}$$

In the states $|1\rangle$ and $|2\rangle$ the mean of $I-I_0$ is $+\Delta I/2$ and $-\Delta I/2$. Over an interval $\delta t=T_m\,\delta\tau$, the increment $\delta r$ therefore has mean $\pm(\Delta I)^2\delta t/(2S)=\pm\delta\tau$. By Q2 its variance is $(\Delta I/S)^2(S/2)\,\delta t=\delta\tau$. With this sign convention, $r$ drifts upward in state $|1\rangle$ and downward in state $|2\rangle$.

Write the Gaussian of zero mean and variance $\tau$ as

$$g(x,\tau)=\frac{e^{-x^2/(2\tau)}}{\sqrt{2\pi\tau}}.$$

Expanding the square in the exponent, we find the densities of the increment in the two states, with the upper signs for state $|1\rangle$:

$$w_{1,2}(\delta r)=g(\delta r\mp\delta\tau,\delta\tau)=g(\delta r,\delta\tau)\,e^{-\delta\tau/2}\,e^{\pm\delta r}.\tag{11}$$

By Q3 the Kraus operator for the interval is

$$\mathrm{diag}\big(\sqrt{w_1},\sqrt{w_2}\big)=\sqrt{g(\delta r,\delta\tau)\,e^{-\delta\tau/2}}\;e^{\delta r\,\sigma_z/2}.$$

These operators form a complete measurement, because $w_1$ and $w_2$ each integrate to one. By Q1 nothing else acts on the qubit, so the Kraus operator of a whole record is the product of the operators for its intervals. They commute, and their exponents add:

$$M_r=C\,e^{r\sigma_z/2}=C\begin{pmatrix}e^{r/2}&0\\0&e^{-r/2}\end{pmatrix}.\tag{12}$$

The positive scalar $C$ depends on the record but not on the state, and it cancels in the conditional state (1). The effect of a record on the qubit is therefore fixed by the single number $r$.

### Step 6. Evaluate the bound

Let the first measurement end with the result $r=r_0$, and define

$$Z=\rho_{11}e^{r_0}+\rho_{22}e^{-r_0}.$$

Equations (1) and (12) give the state after that measurement:

$$\rho'_{11}=\frac{\rho_{11}e^{r_0}}{Z},\qquad\rho'_{22}=\frac{\rho_{22}e^{-r_0}}{Z},\qquad\rho'_{12}=\frac{\rho_{12}}{Z}.\tag{13}$$

The operator $E=C^2\,\mathrm{diag}(e^{r_0},e^{-r_0})$ has $\lambda_{\min}=C^2e^{-|r_0|}$ and $\mathrm{Tr}(E\rho)=C^2Z$. The bound (8) becomes

$$P_{\max}=\frac{e^{-|r_0|}}{\rho_{11}e^{r_0}+\rho_{22}e^{-r_0}}.\tag{14}$$

### Step 7. Waiting for a zero is a reversal procedure

Leave the detector on, keep accumulating the integral (10), and switch off at the first moment when $r=0$. Report success if that moment comes and failure if it never does. This rule uses the record and no knowledge of $\rho$, so it satisfies P3, and Q4 allows us to carry it out. At $r=0$ the Kraus operator (12) of the entire record is a multiple of $\mathbf 1$, so P4 holds as well. If $r_0=0$ we stop at once, with success probability one, in agreement with (14).

For $r_0\ne0$ we need the statistics of the continued record. Its Kraus operator is diagonal, so by (1) a sequence of further increments $\delta r_n$ has the probability density

$$\rho'_{11}\prod_nw_1(\delta r_n)+\rho'_{22}\prod_nw_2(\delta r_n).\tag{15}$$

The coherence $\rho'_{12}$ does not enter. Each product describes independent Gaussian increments, and in the limit of short intervals it describes Brownian motion with unit variance per unit $\tau$. The record is thus distributed as a mixture of two such motions: one with drift $v=+1$ and weight $\rho'_{11}$, the other with drift $v=-1$ and weight $\rho'_{22}$. Brownian paths are continuous, so $r$ cannot change sign without passing through zero.

### Step 8. Solve the first-passage problem

Take $r_0>0$, write $a=|r_0|$, and from now on count $\tau$ from the end of the first measurement. Let $f_v(r,\tau)$ be the density of those paths with drift $v$ that have not yet reached zero. On $r>0$ it obeys the Fokker–Planck equation of Brownian motion with an absorbing boundary:

$$\frac{\partial f_v}{\partial\tau}=-v\frac{\partial f_v}{\partial r}+\frac12\frac{\partial^2f_v}{\partial r^2},\qquad f_v(0,\tau)=0,\qquad f_v(r,0)=\delta(r-a).\tag{16}$$

The solution that vanishes at large $r$ is

$$f_v(r,\tau)=g(r-a-v\tau,\tau)-e^{-2va}\,g(r+a-v\tau,\tau).\tag{17}$$

Each term is a drifting Gaussian and satisfies the differential equation. At $r=0$ the two terms cancel, because $(a+v\tau)^2=(a-v\tau)^2+4va\tau$. As $\tau\to0$ the first term tends to $\delta(r-a)$, while the second concentrates at $r=-a$, outside the domain. All three conditions in (16) are therefore met.

The density $h_v(\tau)$ of the time of first arrival at zero is the rate at which the surviving probability $\int_0^\infty f_v\,dr$ decreases. Integrating (16) over $r$ and using $f_v(0,\tau)=0$ gives $h_v=\tfrac12\,\partial f_v/\partial r$ at $r=0$. The two terms of (17) contribute to this derivative the factors $(a+v\tau)/\tau$ and $(a-v\tau)/\tau$, each multiplied by $g(a+v\tau,\tau)$. Hence

$$h_v(\tau)=\frac{a}{\sqrt{2\pi\tau^3}}\exp\!\left[-\frac{(a+v\tau)^2}{2\tau}\right].\tag{18}$$

For $v=\pm1$ we have $(a+v\tau)^2=(a-\tau)^2+2(1+v)a\tau$. The two arrival densities are therefore multiples of one function:

$$h_{-1}=\phi,\qquad h_{+1}=e^{-2a}\phi,\qquad\phi(\tau)=\frac{a}{\sqrt{2\pi\tau^3}}\,e^{-(a-\tau)^2/(2\tau)}.\tag{19}$$

To integrate $\phi$, set $u_\pm=(a\pm\tau)/\sqrt{2\tau}$ and define

$$F(\tau)=\tfrac12\,\mathrm{erfc}(u_-)+\tfrac12\,e^{2a}\,\mathrm{erfc}(u_+),\tag{20}$$

where $\mathrm{erfc}(u)=(2/\sqrt\pi)\int_u^\infty e^{-x^2}dx$. The derivatives of the arguments are $du_\pm/d\tau=-(a\mp\tau)/(2\tau)^{3/2}$, and $u_+^2=u_-^2+2a$. It follows that

$$\frac{dF}{d\tau}=\frac{e^{-u_-^2}}{\sqrt\pi}\,\frac{(a+\tau)+(a-\tau)}{(2\tau)^{3/2}}=\phi(\tau).$$

As $\tau\to0$, both arguments tend to $+\infty$ and $F\to0$. As $\tau\to\infty$, $u_-\to-\infty$ and $u_+\to+\infty$, so $F\to1$. Thus $\phi$ is a normalised probability density with cumulative distribution $F$. By (19), a path that drifts toward zero arrives with probability one, and a path that drifts away from zero arrives with probability $e^{-2a}$.

### Step 9. Add the two contributions

We weight the two arrival probabilities as in (15) and insert (13). For $r_0=a>0$,

$$P_{\rm wait}=\rho'_{11}e^{-2a}+\rho'_{22}=\frac{\rho_{11}e^{-a}+\rho_{22}e^{-a}}{Z}=\frac{e^{-a}}{Z},\tag{21}$$

where the last equality uses $\rho_{11}+\rho_{22}=1$. For $r_0<0$, exchange the labels $1$ and $2$ and replace $r$ by $-r$. This leaves (11), (12) and $Z$ unchanged and makes the starting point positive, so the result is again $e^{-a}/Z$. For either sign, under premises P1 to P4 and Q1 to Q4,

$$\boxed{\;P_{\rm wait}=\frac{e^{-|r_0|}}{\rho_{11}e^{r_0}+\rho_{22}e^{-r_0}}=P_{\max}\;}\tag{22}$$

Waiting for $r=0$ attains the bound (14). No procedure allowed by P3, with whatever pulses or auxiliary systems, has a higher probability of success.

### Step 10. The waiting time

Both densities in (19) are proportional to $\phi$. Among successful runs, the dimensionless waiting time therefore has the density $\phi$ for every initial state. If we give up after a time $t$, the probability of success is $P_{\max}F(t/T_m)$. For $r_0\ne0$ the density $\phi$ is positive at all positive times, so $F<1$ at any finite deadline, and (22) is the limit of unrestricted waiting.

The substitution $\tau=a^2/y$ gives the mean waiting time. It turns $(a-\tau)^2/(2\tau)$ into $(a-y)^2/(2y)$, and it turns $\int_0^\infty\tau\phi(\tau)\,d\tau$ into $a\int_0^\infty\phi(y)\,dy=a$. The mean over successful runs is thus

$$\langle t\rangle=|r_0|\,T_m.\tag{23}$$

## 4. Illustration: a Ca⁺ ion with partial shelving

### Model and Kraus operator

We model the ion by three levels: the qubit states $|1\rangle$ and $|2\rangle$, and a shelf state $|s\rangle$. We assume that none of them decays or dephases during the sequence, and we work in the frame that rotates with their free evolution. A resonant pulse couples $|2\rangle$ to the shelf through the Hamiltonian

$$H=\frac{\hbar\Omega}{2}\big(|s\rangle\langle2|+|2\rangle\langle s|\big),$$

where $\Omega$ is the Rabi frequency. We also assume two error-free operations. One is the exchange $X=|1\rangle\langle2|+|2\rangle\langle1|$ of the qubit states. The other is a projective test of whether the ion is on the shelf, whose null result applies the projector $|1\rangle\langle1|+|2\rangle\langle2|$.

A pulse of duration $t_p$ has the area $\theta=\Omega t_p$, which we take in the range $0<\theta<\pi$. The evolution $e^{-iHt_p/\hbar}$ leaves $|1\rangle$ unchanged and sends

$$|2\rangle\to\cos(\theta/2)\,|2\rangle-i\sin(\theta/2)\,|s\rangle.$$

Write $\kappa=\cos(\theta/2)$, and let $p_s=1-\kappa^2$ be the probability of shelving an ion that starts in $|2\rangle$. The pulse followed by the test is a measurement on the qubit. Finding the ion on the shelf has the Kraus operator $-i\sqrt{p_s}\,|s\rangle\langle2|$, which annihilates $|1\rangle$, so by Step 1 that outcome cannot be reversed. The null result has

$$M=\begin{pmatrix}1&0\\0&\kappa\end{pmatrix},\qquad E=\begin{pmatrix}1&0\\0&1-p_s\end{pmatrix}.\tag{24}$$

This $M$ is invertible, because $\kappa>0$. Equation (1) gives $p_M=1-p_s\rho_{22}$ and

$$\rho'_{11}=\frac{\rho_{11}}{p_M},\qquad\rho'_{22}=\frac{\kappa^2\rho_{22}}{p_M},\qquad\rho'_{12}=\frac{\kappa\rho_{12}}{p_M}.\tag{25}$$

The smallest eigenvalue of $E$ is $1-p_s$, so the bound (8) reads

$$P_{\max}=\frac{1-p_s}{1-p_s\rho_{22}}.\tag{26}$$

### Reversal sequence

After the null result, apply $X$, repeat the same pulse and test, and apply $X$ again if the second result is also null. We report this second null result as success. Its Kraus operator is

$$L=XMX=\begin{pmatrix}\kappa&0\\0&1\end{pmatrix},\qquad LM=\kappa\mathbf 1.\tag{27}$$

Since $\kappa=\sqrt{\lambda_{\min}}$, this is the optimal operator $L$ of (9). Its success probability is $\kappa^2\rho'_{11}+\rho'_{22}=\kappa^2/p_M$, which equals (26).

The operator (24) can also be written as $M=\sqrt\kappa\,e^{r_0\sigma_z/2}$, with

$$r_0=-\ln\kappa=-\tfrac12\ln(1-p_s).\tag{28}$$

By (12), a null result changes the state in the same way as a monitored record with this $r_0$. Substituting $e^{-r_0}=\kappa$ into (22) gives $\kappa^2/(\rho_{11}+\kappa^2\rho_{22})$, which is (26) again.

### Numbers

We take an assumed Rabi frequency $\Omega/2\pi$ of 500 kHz and a pulse duration of 700 ns, so the following values belong to the model. The pulse area is 0.700 $\pi$, which gives $\kappa$ = 0.454 and $p_s$ = 0.794. The ion starts in the pure state $\sqrt{\rho_{11}}\,|1\rangle+\sqrt{\rho_{22}}\,|2\rangle$ with $\rho_{22}$ = 0.6. The reversal sequence makes no use of this value.

The table follows the state through the two null results, using (25) and (27).

| Stage | Probability of the record so far | Population of level 1 | Population of level 2 | Coherence between 1 and 2 |
|---|---|---|---|---|
| Prepared | 1 | 0.400 | 0.600 | 0.490 |
| After the first null result | 0.524 | 0.764 | 0.236 | 0.425 |
| After successful reversal | 0.206 | 0.400 | 0.600 | 0.490 |

The first null result shifts population toward $|1\rangle$ and reduces the coherence. A successful reversal restores both populations and the coherence. The joint probability of the two null results is $q=1-p_s$ = 0.206, and by Step 2 it would be the same for any other initial state.

The equivalent monitored result (28) is $r_0$ = 0.790. In (21), the paths that drift away from zero have weight 0.764 and return with probability 0.206, so they contribute 0.157. The paths that drift toward zero contribute their full weight, 0.236. The sum, 0.394, equals the success probability (26) of the ion's pulse sequence. Given the first null result, the model ion is returned to its initial state with probability $P_{\max}$ = 0.394, and by (8) no procedure satisfying P3 and P4 does better.